# From Einstein A to HITRAN line intensity, and to another temperature: test program

```python
"""
Result under test: the HITRAN intensity of a line from its Einstein A,
  S(T) = Ia * g_up*A/(8 pi c nu^2) * exp(-c2*E_low/T) * (1-exp(-c2*nu/T)) / Q(T)
and its rescaling between temperatures.
  nu     line wavenumber (cm^-1)      E_low  lower-level energy (cm^-1)
  g_up   upper-level degeneracy       A      spontaneous rate (s^-1)
  Q      partition sum                Ia     isotopic abundance
  c2     h c / k (cm K)               S      intensity (cm/molecule)
Model: rigid rotor and harmonic oscillator, energies from the lowest level.
Independent road to the line strength: driven two-state Schroedinger equation,
dipole elements by quadrature, and explicit sums over magnetic substates. The
Boltzmann populations and Q are the same as in the formula.
"""
import numpy as np
from scipy import constants as const
from scipy.special import lpmv

h, hbar, k, c, eps0 = const.h, const.hbar, const.k, const.c, const.epsilon_0
c_cm = 100 * c
c2 = 100 * h * c / k
debye = 1e-21 / c                      # C m

spacing, B = 2000.0, 2.0               # cm^-1
abundance = 0.9
T0, T1 = 296.0, 1000.0                 # K


def partition_sum(T):
    J = np.arange(0, 301)
    v = np.arange(0, 61)
    energy = spacing * v[:, None] + B * J * (J + 1)
    return np.sum((2 * J + 1) * np.exp(-c2 * energy / T))


def stimulated_factor(nu, T):
    return -np.expm1(-c2 * nu / T)


def intensity(A, g_up, nu, E_low, T, Ia):
    return (Ia * g_up * A / (8 * np.pi * c_cm * nu**2)
            * np.exp(-c2 * E_low / T) * stimulated_factor(nu, T)
            / partition_sum(T))


def rescale_ratio(nu, E_low, T_from, T_to):
    return (partition_sum(T_from) / partition_sum(T_to)
            * np.exp(-c2 * E_low * (1 / T_to - 1 / T_from))
            * stimulated_factor(nu, T_to) / stimulated_factor(nu, T_from))


def driven_response(start_upper):
    """Integral of (w/w0)*P(w) dw over Rabi^2 * integral of envelope^2.

    P is the probability of leaving the initial state after a weak Gaussian
    pulse of carrier frequency w; the resonance w0 is 1. No rotating-wave
    approximation is made.
    """
    tau, rabi, dt = 40.0, 1e-4, 0.1
    w = np.linspace(0.8, 1.2, 81)
    lower = np.full(w.size, 0.0 if start_upper else 1.0, dtype=complex)
    upper = 1.0 - lower
    state = np.array([lower, upper])

    def rate(t, s):
        drive = rabi * np.exp(-t**2 / (2 * tau**2)) * np.cos(w * t)
        phase = np.exp(1j * t)
        return np.array([-1j * drive * np.conj(phase) * s[1],
                         -1j * drive * phase * s[0]])

    steps = int(round(12 * tau / dt))
    for n in range(steps):
        t = -6 * tau + n * dt
        k1 = rate(t, state)
        k2 = rate(t + dt / 2, state + dt / 2 * k1)
        k3 = rate(t + dt / 2, state + dt / 2 * k2)
        k4 = rate(t + dt, state + dt * k3)
        state = state + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    probability = np.abs(state[0 if start_upper else 1])**2
    times = -6 * tau + dt * np.arange(steps + 1)
    envelope_square = np.sum(np.exp(-times**2 / tau**2)) * dt
    return np.sum(w * probability) * (w[1] - w[0]) / (rabi**2 * envelope_square)


x_nodes, x_weights = np.polynomial.legendre.leggauss(64)


def polar_function(J, m):
    f = lpmv(abs(m), J, x_nodes)
    return f / np.sqrt(np.sum(x_weights * f**2))


def polar_element(J1, m1, J2, m2, operator):
    return np.sum(x_weights * polar_function(J1, m1) * operator
                  * polar_function(J2, m2))


def microscopic_A(J_low, nu, dipole):
    """Vacuum emission rate of each upper substate, all polarizations."""
    J_up = J_low + 1
    omega = 2 * np.pi * c * 100 * nu
    sine = np.sqrt(1 - x_nodes**2)
    rates = []
    for m_up in range(-J_up, J_up + 1):
        strength = 0.0
        for m_low in range(max(-J_low, m_up - 1), min(J_low, m_up + 1) + 1):
            if m_low == m_up:
                strength += polar_element(J_up, m_up, J_low, m_low, x_nodes)**2
            else:
                strength += polar_element(J_up, m_up, J_low, m_low, sine)**2 / 2
        rates.append(omega**3 * dipole**2 * strength
                     / (3 * np.pi * eps0 * hbar * c**3))
    rates = np.array(rates)
    assert np.allclose(rates, rates[0], rtol=1e-9, atol=0)
    return rates[0]


response_up = driven_response(False)
response_down = driven_response(True)


def microscopic_intensity(J_low, nu, dipole, T):
    """Net integrated cross section for a beam polarized along z."""
    omega = 2 * np.pi * c * 100 * nu
    E_low = B * J_low * (J_low + 1)
    Q = partition_sum(T)
    p_low = np.exp(-c2 * E_low / T) / Q
    p_up = np.exp(-c2 * (E_low + nu) / T) / Q
    total = 0.0
    for m in range(-J_low, J_low + 1):
        d = dipole * polar_element(J_low + 1, m, J_low, m, x_nodes)
        per_state = 2 * d**2 * omega / (eps0 * c * hbar)
        total += per_state * (p_low * response_up - p_up * response_down)
    return 100 * total / (2 * np.pi * c)     # cm per molecule


# The formula and the rescaling law against the microscopic calculation.
J_low = 7
J_up = J_low + 1
g_low, g_up = 2 * J_low + 1, 2 * J_up + 1
E_low = B * J_low * (J_low + 1)
nu_rot = B * J_up * (J_up + 1) - E_low
nu_vib = spacing + nu_rot
largest_error = 0.0
for nu, dipole in ((nu_vib, 0.1 * debye), (nu_rot, 1.0 * debye)):
    A_micro = microscopic_A(J_low, nu, dipole)
    for T in (T0, T1):
        S_micro = microscopic_intensity(J_low, nu, dipole, T)
        S_formula = intensity(A_micro, g_up, nu, E_low, T, 1.0)
        error = abs(S_formula / S_micro - 1)
        largest_error = max(largest_error, error)
        assert error < 2e-4      # finite pulse strength and time step
    micro_ratio = (microscopic_intensity(J_low, nu, dipole, T1)
                   / microscopic_intensity(J_low, nu, dipole, T0))
    assert abs(rescale_ratio(nu, E_low, T0, T1) / micro_ratio - 1) < 2e-4

# The partition sum against its high-temperature expansion.
for T in (T0, T1):
    y = c2 * B / T
    expansion = (1 / y + 1 / 3 + y / 15) / stimulated_factor(spacing, T)
    assert abs(partition_sum(T) / expansion - 1) < 1e-5

# Vibrational lines with E_low below the crossover are weaker at T1 than at T0,
# those above it stronger. Between T0 and T1 a line can pass through a maximum.
Q0, Q1 = partition_sum(T0), partition_sum(T1)
stim0, stim1 = stimulated_factor(nu_vib, T0), stimulated_factor(nu_vib, T1)
E_cross = np.log(Q1 / Q0 * stim0 / stim1) / (c2 * (1 / T0 - 1 / T1))
J_below = max(J for J in range(60) if B * J * (J + 1) < E_cross)
growth = []
for J in (J_below, J_below + 1):
    nu_J = spacing + 2 * B * (J + 1)
    growth.append(microscopic_intensity(J, nu_J, 0.1 * debye, T1)
                  / microscopic_intensity(J, nu_J, 0.1 * debye, T0))
assert growth[0] < 1 < growth[1]

# Worked example.
A_vib, A_rot = 20.0, 0.005
S0 = intensity(A_vib, g_up, nu_vib, E_low, T0, abundance)
ratio = rescale_ratio(nu_vib, E_low, T0, T1)
R0 = intensity(A_rot, g_up, nu_rot, E_low, T0, abundance)
ratio_rot = rescale_ratio(nu_rot, E_low, T0, T1)

print(f"c2 = hc/k: {c2:.6f} cm K")
print(f"speed of light: {c_cm:.6e} cm/s")
print(f"vibrational spacing: {spacing:.0f} cm^-1")
print(f"rotational constant B: {B:.1f} cm^-1")
print(f"isotopic abundance: {abundance:.2f}")
print(f"temperatures: {T0:.0f} K and {T1:.0f} K")
print(f"J lower, J upper: {J_low}, {J_up}")
print(f"g lower, g upper: {g_low}, {g_up}")
print(f"lower-state energy: {E_low:.1f} cm^-1")
print(f"Q at T0: {Q0:.4f}")
print(f"Q at T1: {Q1:.4f}")
print(f"Q ratio Q(T0)/Q(T1): {Q0 / Q1:.5f}")
print(f"Boltzmann factor at T0: {np.exp(-c2 * E_low / T0):.5f}")
print(f"Boltzmann factor at T1: {np.exp(-c2 * E_low / T1):.5f}")
print(f"Boltzmann ratio T1/T0: {np.exp(-c2*E_low*(1/T1-1/T0)):.5f}")
print("-- vibrational line --")
print(f"wavenumber: {nu_vib:.1f} cm^-1")
print(f"Einstein A: {A_vib:.1f} s^-1")
print(f"g' A/(8 pi c nu^2): {g_up*A_vib/(8*np.pi*c_cm*nu_vib**2):.4e} cm")
print(f"c2 nu/T at T0, T1: {c2*nu_vib/T0:.4f}, {c2*nu_vib/T1:.4f}")
print(f"stimulated factor at T0: {stim0:.6f}")
print(f"stimulated factor at T1: {stim1:.6f}")
print(f"stimulated factor ratio T1/T0: {stim1 / stim0:.5f}")
print(f"S at T0: {S0:.4e} cm/molecule")
print(f"S(T1)/S(T0): {ratio:.5f}")
print(f"S at T1: {S0 * ratio:.4e} cm/molecule")
print(f"absorption ratio at constant pressure, this line alone: {ratio * T0 / T1:.5f}")
print("-- rotational line --")
print(f"wavenumber: {nu_rot:.1f} cm^-1")
print(f"Einstein A: {A_rot:.4f} s^-1")
print(f"g' A/(8 pi c nu^2): {g_up*A_rot/(8*np.pi*c_cm*nu_rot**2):.4e} cm")
print(f"stimulated factor at T0: {stimulated_factor(nu_rot, T0):.5f}")
print(f"stimulated factor at T1: {stimulated_factor(nu_rot, T1):.5f}")
print(f"S at T0: {R0:.4e} cm/molecule")
print(f"S(T1)/S(T0): {ratio_rot:.5f}")
print(f"S at T1: {R0 * ratio_rot:.4e} cm/molecule")
print("-- errors and crossover --")
print(f"g lower used for g upper, factor: {g_low / g_up:.4f}")
print("stimulated factor omitted, rotational line at T0, factor: "
      f"{1 / stimulated_factor(nu_rot, T0):.3f}")
print("zero-point energy in E'' but not in Q at T0, factor: "
      f"{np.exp(-c2 * spacing / 2 / T0):.5f}")
print(f"crossover lower-state energy: {E_cross:.1f} cm^-1")
for J, g in zip((J_below, J_below + 1), growth):
    print(f"J lower {J}, E'' {B*J*(J+1):.0f} cm^-1, S(T1)/S(T0): {g:.4f}")
print(f"largest relative error, formula vs microscopic: {largest_error:.1e}")
print("done: every assertion held")
```

It prints:

```
c2 = hc/k: 1.438777 cm K
speed of light: 2.997925e+10 cm/s
vibrational spacing: 2000 cm^-1
rotational constant B: 2.0 cm^-1
isotopic abundance: 0.90
temperatures: 296 K and 1000 K
J lower, J upper: 7, 8
g lower, g upper: 15, 17
lower-state energy: 112.0 cm^-1
Q at T0: 103.2053
Q at T1: 368.5925
Q ratio Q(T0)/Q(T1): 0.28000
Boltzmann factor at T0: 0.58019
Boltzmann factor at T1: 0.85117
Boltzmann ratio T1/T0: 1.46706
-- vibrational line --
wavenumber: 2032.0 cm^-1
Einstein A: 20.0 s^-1
g' A/(8 pi c nu^2): 1.0929e-16 cm
c2 nu/T at T0, T1: 9.8770, 2.9236
stimulated factor at T0: 0.999949
stimulated factor at T1: 0.946260
stimulated factor ratio T1/T0: 0.94631
S at T0: 5.5291e-19 cm/molecule
S(T1)/S(T0): 0.38872
S at T1: 2.1493e-19 cm/molecule
absorption ratio at constant pressure, this line alone: 0.11506
-- rotational line --
wavenumber: 32.0 cm^-1
Einstein A: 0.0050 s^-1
g' A/(8 pi c nu^2): 1.1017e-16 cm
stimulated factor at T0: 0.14405
stimulated factor at T1: 0.04500
S at T0: 8.0294e-20 cm/molecule
S(T1)/S(T0): 0.12831
S at T1: 1.0303e-20 cm/molecule
-- errors and crossover --
g lower used for g upper, factor: 0.8824
stimulated factor omitted, rotational line at T0, factor: 6.942
zero-point energy in E'' but not in Q at T0, factor: 0.00774
crossover lower-state energy: 388.1 cm^-1
J lower 13, E'' 364 cm^-1, S(T1)/S(T0): 0.9225
J lower 14, E'' 420 cm^-1, S(T1)/S(T0): 1.1177
largest relative error, formula vs microscopic: 8.9e-06
done: every assertion held
```
